# Phase Lag of Desorption under a Modulated Beam

**Q.** You chop a beam sinusoidally, aim it at a hot surface, and say that the phase of what comes off tells you how long the particles stayed. If each particle stays for a time $\tau$, the signal should come out late by $\tau$, a phase of $\omega\tau$. Why would it be anything else?

**A.** It would be $\omega\tau$ if every particle stayed for the same time. First-order desorption does not work that way: a particle has the same chance of leaving in the next instant however long it has been there. Let me write the balance and see which phase follows.

Let $\theta$ be the fraction of the $N$ sites per unit area that are occupied. The flux arriving at the surface is

$$F(t)=F_0(1+m\cos\omega t),\qquad 0<m\le 1 .$$

A fraction $s$ sticks, whatever the coverage. An adsorbed particle desorbs at rate $k_d$ or is lost into the growing crystal at rate $k_i$. With $a=sF_0/N$,

$$\frac{d\theta}{dt}=a(1+m\cos\omega t)-K\theta,\qquad K=k_d+k_i .$$

A particle is still on the surface after a time $u$ with probability $e^{-Ku}$, so its mean residence time is

$$\tau=\int_0^\infty u\,Ke^{-Ku}\,du=\frac1K .$$

Without modulation, $\theta_0=a/K=a\tau$. Put $\theta=\theta_0+\delta$; the constant terms cancel and

$$\frac{d\delta}{dt}=am\cos\omega t-K\delta .$$

Any transient dies as $e^{-Kt}$. For the periodic part take $\delta=\mathrm{Re}(De^{i\omega t})$. Then $i\omega D=am-KD$, so

$$D=\frac{am}{K+i\omega}=\frac{am}{\sqrt{K^2+\omega^2}}\,e^{-i\varphi},\qquad \tan\varphi=\frac{\omega}{K}=\omega\tau .$$

Both parts of $K+i\omega$ are positive, so $\varphi$ lies between 0 and $90^\circ$. The desorbing flux is $J=Nk_d\theta$, proportional to the coverage and in phase with it:

$$J=J_0+J_1\cos(\omega t-\varphi),\qquad \varphi=\arctan(\omega\tau).$$

The minus sign makes it a lag, measured from the beam as it arrives at the surface.

**Q.** You never assumed that $m$ was small. I thought the modulation had to be weak.

**A.** Not here. The equation is linear in $\theta$, so a single frequency in gives a single frequency out, even at $m=1$. Weakness will matter once the sticking or the desorption rate depends on coverage.

**Q.** The algebra is fine, but I still don't see where my $\omega\tau$ went wrong.

**A.** Follow the particles. Take $k_i=0$ first. Each stays for a time $u$ drawn from $p(u)=Ke^{-Ku}$, and one that leaves at time $t$ arrived at $t-u$. The modulated part of the output is the input averaged over these delays, which multiplies its complex amplitude by

$$\int_0^\infty Ke^{-Ku}e^{-i\omega u}\,du=\frac{K}{K+i\omega}=\frac{1}{1+ix},\qquad x=\omega\tau .$$

A fixed delay would give $e^{-ix}$ instead: phase $x$ and no loss of amplitude. The spread of delays mixes particles from different parts of the beam cycle. This reduces the relative modulation, which is $m$ in the beam, by the factor

$$\frac{J_1}{mJ_0}=\frac{1}{|1+ix|}=\frac1{\sqrt{1+x^2}}$$

and changes the phase to $\arctan x$.

For $x\ll1$ the two pictures agree, since $\arctan x\approx x-x^3/3$. For $x\gg1$ the lag approaches $90^\circ$: desorption is too slow to act within a cycle, the coverage integrates the beam, and the integral of a cosine is a sine. Because $\arctan x<x$ for $x>0$, the delay $\varphi/\omega$ is shorter than $\tau$ at every nonzero frequency.

**Q.** With incorporation, you detect only the particles that desorb. Shouldn't their lag involve $1/k_d$?

**A.** No. The density for desorbing after a time $u$ is $k_de^{-Ku}$: the particle must survive both losses and then desorb. Its integral is $k_d/K$, the fraction that desorbs. Dividing by that fraction gives $Ke^{-Ku}$ again. Those that desorb have therefore stayed for a mean time $1/K$, because the ones that would have stayed long were more likely to be incorporated first. Incorporation multiplies the mean signal by $k_d/K$ and shortens the lag. The phase gives the sum $k_d+k_i$ and cannot separate the two rates.

**Q.** Real surfaces fill up. A particle landing on an occupied site may not stick at all. Does the law survive?

**A.** In general it does not, and this is where weak modulation comes in. Let sticking be proportional to the free fraction $1-\theta$, and let desorption have any smooth rate $r(\theta)$ per site:

$$\frac{d\theta}{dt}=a(1+m\cos\omega t)(1-\theta)-k_i\theta-r(\theta).$$

The steady coverage obeys $a(1-\theta_0)=k_i\theta_0+r(\theta_0)$. Insert $\theta=\theta_0+\delta$ and keep terms of first order in $m$, dropping $m\delta$ and $\delta^2$:

$$\frac{d\delta}{dt}=am(1-\theta_0)\cos\omega t-\lambda\delta,\qquad \lambda=a+k_i+r'(\theta_0).$$

This is the earlier equation with $K$ replaced by $\lambda$ and a different drive. The modulated desorption is $Nr'(\theta_0)\delta$, in phase with $\delta$ if $r'(\theta_0)>0$. Hence

$$\tan\varphi=\frac{\omega}{\lambda}.$$

What the phase measures is the relaxation time of the coverage. For $r=k_d\theta$ and $k_i=0$, the steady balance gives $a=k_d\theta_0/(1-\theta_0)$, so

$$\lambda=k_d+a=\frac{k_d}{1-\theta_0},\qquad \tan\varphi=\omega\tau(1-\theta_0),\qquad \tau=\frac1{k_d}.$$

**Q.** But blocking doesn't make an adsorbed particle leave sooner. How can it shorten the lag?

**A.** The particle's residence time is unchanged. An excess of coverage, however, now decays in two ways: more particles desorb, and fewer new ones stick. The second adds $a$ to the relaxation rate.

The difference can be large. Take $k_d=1\ \mathrm{s^{-1}}$, $a=1.5\ \mathrm{s^{-1}}$ and $\omega=2\ \mathrm{rad/s}$. Then $\theta_0=1.5/2.5=0.6$ and $\omega\tau(1-\theta_0)=0.8$, a lag of $38.66^\circ$. Numerical integration of the full nonlinear equation at $m=0.01$ also gives $38.66^\circ$, whereas $\arctan(\omega\tau)$ would be $63.43^\circ$. The original law returns when $\theta_0\ll1$.

**Q.** And how weak is "weak"?

**A.** For Langmuir blocking with first-order desorption, we can keep the term $-am\cos\omega t\,\delta$ that was dropped. Let $X_1,X_2$ be the complex amplitudes of $\delta$ at $\omega$ and $2\omega$. At first order

$$X_1=\frac{am(1-\theta_0)}{\lambda+i\omega}.$$

Since

$$\cos\omega t\;\mathrm{Re}(X_1e^{i\omega t})=\tfrac12\mathrm{Re}X_1+\tfrac12\mathrm{Re}(X_1e^{2i\omega t}),$$

the second-order response is a constant $C=-am\,\mathrm{Re}X_1/(2\lambda)$ and a second harmonic

$$X_2=-\frac{am}{2(\lambda+2i\omega)}X_1,\qquad \left|\frac{X_2}{X_1}\right|=\frac{am}{2|\lambda+2i\omega|}.$$

Because $\lambda=k_d+a>a$, this leading-order ratio stays below $m/2$. That is not a bound on the full solution: near saturation at $m=1$ the second harmonic can become almost as large as the first. These terms multiply $\cos\omega t$ once more and feed back into the fundamental:

$$X_3=-\frac{am(C+X_2/2)}{\lambda+i\omega},\qquad \frac{X_3}{X_1}=-\frac{C+X_2/2}{1-\theta_0}.$$

The constant $C$ is real and changes the amplitude alone at this order. The other part is

$$-\frac{X_2}{2(1-\theta_0)}=\frac{a^2m^2}{4(\lambda+i\omega)(\lambda+2i\omega)} .$$

The product in the denominator is $\lambda^2-2\omega^2+3i\omega\lambda$, so the imaginary part of the fraction is negative. That means an extra lag, in radians, of

$$\Delta\varphi=\frac{a^2m^2}{4}\,\frac{3\omega\lambda}{(\lambda^2+\omega^2)(\lambda^2+4\omega^2)} .$$

It is of second order in $m$, so halving the modulation depth cuts it by four.

**Q.** Suppose the particles leave in pairs. Would the phase reveal it?

**A.** One phase would not. Take $r=k_2\theta^2$ without blocking or incorporation. The mean residence time is the number present divided by the number leaving per unit time, $\tau=\theta_0/r(\theta_0)$. Now

$$\lambda=r'(\theta_0)=2k_2\theta_0=\frac{2r(\theta_0)}{\theta_0}=\frac2\tau,\qquad \tan\varphi=\frac{\omega\tau}{2}.$$

A single phase looks like first-order desorption with half the residence time. Changing the mean flux separates them. The steady balance $k_2\theta_0^2=a$ gives $\tau=1/(k_2\theta_0)=1/\sqrt{k_2a}$, so the lag depends on flux. First-order desorption at low coverage has no such dependence.

**Q.** Give me a case with numbers.

**A.** Take bismuth on GaAs(001), where it serves as a surfactant in molecular beam epitaxy. I use rough typical values: desorption energy $E=1.8$ eV, prefactor $10^{13}\ \mathrm{s^{-1}}$, surface temperature 750 K, and a flux of $2\times10^{13}\ \mathrm{cm^{-2}s^{-1}}$ that all sticks. Incorporation is neglected. With $k_BT=0.06463$ eV,

$$\tau=\frac{e^{1.8/0.06463}}{10^{13}\ \mathrm{s^{-1}}}=0.125\ \mathrm{s}.$$

The (001) plane has two sites per squared lattice constant, so $N=2/(0.5653\ \mathrm{nm})^2=6.26\times10^{14}\ \mathrm{cm^{-2}}$. Then $a=F_0/N=0.0320\ \mathrm{s^{-1}}$ and $\theta_0=a\tau=0.0040$, which is low coverage.

At 1 Hz, $x=6.283\times0.1246=0.783$. The lag is $\arctan0.783=38.05^\circ$, a delay of 0.106 s, and the relative modulation falls to 0.787 of the beam's. At 0.2 Hz the lag is $8.90^\circ$ and the modulation is nearly intact, at 0.988. At 5 Hz the lag is $75.67^\circ$ and a quarter of the modulation remains.

**Q.** Why not work at 5 Hz, where the lag is largest?

**A.** Because a large lag does not fix $\tau$ best. From $\tau=\tan\varphi/\omega$, a small phase error $\delta\varphi$ gives

$$\frac{\delta\tau}{\tau}=\frac{1+\tan^2\varphi}{\tan\varphi}\,\delta\varphi=\left(x+\frac1x\right)\delta\varphi .$$

The derivative of the bracket, $1-1/x^2$, vanishes at $x=1$, where the bracket has its minimum, 2. For a phase error that does not depend on frequency, the best frequency is $1/(2\pi\tau)=1.28$ Hz. At 1 Hz, an error of $1^\circ$ becomes 3.6% in $\tau$.

**Q.** Can I get the desorption energy by changing the temperature?

**A.** Yes, if incorporation is negligible, from the slope of $\ln\tau$ against $1/k_BT$. Otherwise $\tau=1/(k_d+k_i)$ and the slope mixes the two rates. Blocking biases it too. If it is present but ignored, the time read from the phase is $\tau_{\rm app}=1/(k_d+a)$. Write $\beta=1/k_BT$ and use $dk_d/d\beta=-Ek_d$ at fixed prefactor and flux:

$$\frac{d\ln\tau_{\rm app}}{d\beta}=\frac{Ek_d}{k_d+a}=E(1-\theta_0).$$

At 730, 750 and 770 K the lags at 1 Hz, blocking included, are $59.01^\circ$, $37.94^\circ$ and $20.76^\circ$. A straight-line fit gives 1.792 eV instead of 1.800 eV. At this flux the bias is below half a percent, provided the phase is that of the desorbing flux alone.

**Q.** Your detector doesn't see the surface alone. It sees reflected particles, and everything has to fly to it.

**A.** Each changes the measured phase. Let a fraction $1-s$ reflect promptly and be detected as efficiently as the rest. At low coverage the total response is

$$1-s+\frac{s}{1+ix}=\frac{1+(1-s)x^2-isx}{1+x^2},\qquad \tan\Phi=\frac{sx}{1+(1-s)x^2}.$$

For a trial value of 5% reflected, the lag at 1 Hz falls by $2.24^\circ$.

Particles turned away from occupied sites are reflected too. With Langmuir blocking and no incorporation, their flux per site is $a(1+m\cos\omega t)\theta$, whose modulated part is $am\theta_0\cos\omega t+a\delta$ at first order. Adding the desorption $k_d\delta$ and dividing by $am$ gives the total response

$$\theta_0+\frac{1-\theta_0}{1+i\omega/\lambda},\qquad \lambda=k_d+a .$$

This is the formula above with $s$ replaced by $1-\theta_0$ and $\tau$ by $1/\lambda$. In the bismuth example it brings the total effect of blocking at 1 Hz to $0.29^\circ$ and the fitted energy to 1.76 eV. In the example with $\theta_0=0.6$ the lag drops from $38.66^\circ$ to $13.02^\circ$, so at high coverage the reflected particles must be kept out of the signal or included in the model.

Flight over a distance $L$ multiplies the response by the average of $e^{-i\omega L/v}$. For short flights its lag is $\omega L\langle1/v\rangle$. Let $M$ be the atomic mass and $c=\sqrt{2k_BT/M}$, with $T$ the temperature of the source or the surface. An effusive flux has speeds weighted by $v^3e^{-v^2/c^2}$, so

$$\left\langle\frac1v\right\rangle=\frac{\int_0^\infty v^2e^{-v^2/c^2}dv}{\int_0^\infty v^3e^{-v^2/c^2}dv}=\frac{\sqrt\pi\,c^3/4}{c^4/2}=\frac{\sqrt\pi}{2c}.$$

This applies between chopper and surface. An ionizer favours slow atoms by a further factor $1/v$, which gives

$$\left\langle\frac1v\right\rangle=\frac{c^2/2}{\sqrt\pi\,c^3/4}=\frac{2}{\sqrt\pi\,c}$$

on the way out. With a source at 800 K, 0.2 m in and 0.3 m out add $0.25^\circ$ and $0.50^\circ$. Both are to be subtracted from the lag of the desorbed particles. Reflected particles need not leave with the surface's speed distribution, so their flight has to be treated separately.

**Q.** And if the sites are not all alike?

**A.** Then the complex responses are averaged, not the phases. Suppose a particle is equally likely to land on any site, whatever its type, and does not move to another. For lifetimes $\tau_j$ with fractions $g_j$,

$$\sum_j\frac{g_j}{1+i\omega\tau_j}=\sum_jw_j(1-i\omega\tau_j),\qquad w_j=\frac{g_j}{1+\omega^2\tau_j^2}.$$

The lifetime read from the phase is therefore

$$\tau_{\rm app}=\frac{\tan\varphi}{\omega}=\frac{\sum_jw_j\tau_j}{\sum_jw_j}.$$

It is a weighted mean, and raising the frequency shifts the weight towards short-lived sites. A trial Gaussian spread of 0.03 eV in site energy gives 0.136, 0.118 and 0.095 s at 0.2, 1 and 5 Hz. A single lifetime would give the same value at all three, so a drift with frequency that remains after correcting for reflection and flight warns that the simple law does not apply.

**Q.** How close is all this to a real bismuth experiment?

**A.** The flux corresponds to a gas pressure of about $2\times10^{-7}$ Torr for atoms at 800 K. At 750 K it keeps only 0.4% of the sites occupied, so the example describes desorption at low coverage, not a surface carrying a substantial surfactant layer. A cooler surface or a larger flux raises the coverage, and blocking then has to be included. The absolute lag is uncertain too. A change of 0.1 eV in $E$ multiplies $\tau$ by $e^{0.1/0.06463}\approx4.7$, so $38^\circ$ illustrates the model and does not predict a measurement. One assumption that real sources break is a purely atomic beam, since bismuth cells also emit Bi$_2$. If every arrival had first to split, with a trial lifetime $\tau_s=0.01$ s, the response would gain a factor $1/(1+i\omega\tau_s)$. The phases of factors add, so the lag would grow by $\arctan(\omega\tau_s)=3.6^\circ$. Competition with arsenic for sites and changes of surface reconstruction are left out, and I have no estimate of their size.

**Q.** Which of the remaining errors should worry me most?

**A.** That depends on what you want. For predicting the lag at 1 Hz, temperature matters most among the small disturbances I tried: a surface 5 K hotter than believed lowers the lag by $5.0^\circ$, because $\tau$ depends exponentially on $1/T$. For reading a measured phase it matters less. The $\tau$ obtained is still the true one at the real temperature, and a constant 5 K offset moves the fitted energy only to 1.776 eV. Left uncorrected at 1 Hz, the trial 5% reflection lowers the $\tau$ read by 8% and gives a fitted energy of 1.65 eV, the 0.03 eV spread lowers it by 5% and gives 1.54 eV, and the Bi$_2$ step raises it by 14% and gives 1.77 eV. Blocking lowers the lag of the desorbing flux by $0.11^\circ$, and that of the whole signal by $0.29^\circ$ if the blocked particles are detected as well. At $m=0.2$ the finite modulation depth adds about $4\times10^{-6}$ degrees.

Interactions between adatoms can do more than blocking, even at this coverage. Let repulsion lower the desorption energy by $w\theta$, so that $r=k_d\theta e^{w\theta/k_BT}$. Then

$$r'(\theta_0)=k_de^{w\theta_0/k_BT}\left(1+\frac{w\theta_0}{k_BT}\right)\approx k_d\left(1+\frac{2w\theta_0}{k_BT}\right).$$

Blocking raises the relaxation rate by a fraction of about $\theta_0$, and repulsion by $2w\theta_0/k_BT$. For a trial $w=0.2$ eV the factor $2w/k_BT$ is about 6. The lag falls by $0.67^\circ$ for repulsion and rises by $0.70^\circ$ for attraction of the same strength.

A wrong desorption order would matter far more than any of these. With the same coverage and mean residence time, desorption in pairs gives $21.4^\circ$ in place of $38.05^\circ$. So before reading a residence time from the phase, vary the flux and the frequency. Once reflection and flight have been corrected for, the time $\tan\varphi/\omega$ should stay put under both.

## Table of computed values

```
High-coverage test: k_des = 1 /s, arrival = 1.5 /s, omega = 2 rad/s
  steady coverage                  0.6000
  lag from integration             38.660 deg
  arctan(omega/k_des)              63.435 deg
Example: Bi on GaAs(001), rough typical parameters
  surface temperature              750 K
  desorption energy                1.80 eV
  prefactor                        1.0e+13 1/s
  GaAs lattice constant            0.5653 nm
  site density                     6.259e+14 1/cm2
  beam flux                        2.0e+13 1/(cm2 s)
  source temperature               800 K
  equivalent gas pressure          2.33e-07 Torr
  arrival rate per site            0.03196 1/s
  modulation depth                 0.20
  thermal energy kT                0.06463 eV
  residence time tau               0.1246 s
  steady coverage                  0.00398
  omega at 1 Hz                    6.2832 rad/s
  omega*tau at 1 Hz                0.7828
  delay lag/omega at 1 Hz          0.1057 s
  best frequency 1/(2 pi tau)      1.277 Hz
  tau error per 1 deg at 1 Hz      3.60 %
  0.2 Hz: lag 8.90 deg, amplitude ratio 0.9880
  1.0 Hz: lag 38.05 deg, amplitude ratio 0.7874
  5.0 Hz: lag 75.67 deg, amplitude ratio 0.2475
Lags at 1 Hz with site blocking, and tau read from them
  730 K: lag 59.01 deg, tau 0.2649 s, true 0.2672 s
  750 K: lag 37.94 deg, tau 0.1241 s, true 0.1246 s
  770 K: lag 20.76 deg, tau 0.0603 s, true 0.0604 s
  inferred desorption energy       1.7920 eV
Change of lag at 1 Hz from neglected effects
  site blocking                    -0.110 deg
  finite depth, extra lag          +3.8e-06 deg
  second/first harmonic            2.1e-04
  repulsion 0.2 eV per layer       -0.673 deg
  attraction 0.2 eV per layer      +0.698 deg
  reflected fraction 0.05          -2.24 deg
  site energy spread 0.03 eV       -1.48 deg
  apparent tau with spread, at 0.2, 1, 5 Hz: 0.1363, 0.1181, 0.0953 s
  surface hotter by 5 K            -4.99 deg
  Bi2 splitting in 0.01 s         +3.60 deg
  flight in, 0.2 m                 +0.253 deg
  flight out, 0.3 m                +0.499 deg
  lag if desorption second order   21.38 deg
```
